# Oscillator strength of weakly confined excitons in a hard sphere: a numerical check

```python
"""
Result under test: in a hard sphere of radius a much larger than the exciton
Bohr radius aB, the n-th s-like centre-of-mass state of the 1s exciton carries
the fraction 6/(pi^2 n^2) of the total squared optical amplitude, the total is
proportional to the volume, and the fractions sum to one.

Symbols: m_e, m_h electron and hole mass (free-electron masses), M their sum,
mu the reduced mass, eps the relative permittivity, F_n the centre-of-mass
envelope, k the light wavenumber inside the material, q = k a.
The full pair problem uses aB as length and the exciton Rydberg as energy.
"""
import numpy as np
from numpy.polynomial import legendre as leg
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import spherical_jn

# ---------------- inputs: rough values, regime of CuCl nanocrystals ---------
m_e, m_h, eps = 0.4, 2.0, 5.0
E_X, a = 3.2, 8.0                       # eV, nm
split_LT, barrier, spread = 5.0, 1.0, 0.10   # meV, eV, relative radius spread
M = m_e + m_h
mu = m_e * m_h / M
hbar2_m0 = const.hbar**2 / const.m_e / const.e * 1e18        # eV nm^2
a0 = const.value('Bohr radius') * 1e9
aB = a0 * eps / mu
Ry = const.value('Rydberg constant times hc in eV') * mu / eps**2 * 1e3
E1 = hbar2_m0 * np.pi**2 / (2 * M * a**2) * 1e3              # meV


def fraction(n):
    return 6 / (np.pi * n)**2


def unit_gauss(n):
    x, w = leg.leggauss(n)
    return (x + 1) / 2, w / 2


# ---------------- fractions from finite-difference eigenvectors ------------
n_grid = 2000
h = 1.0 / n_grid
r_grid = h * np.arange(1, n_grid)
levels, vecs = eigh_tridiagonal(np.full(n_grid - 1, 2 / h**2),
                                np.full(n_grid - 2, -1 / h**2),
                                select='i', select_range=(0, 4))
volume_unit = 4 * np.pi / 3
fd_fraction = []
for j in range(5):
    u = vecs[:, j] / np.sqrt(4 * np.pi * h * np.sum(vecs[:, j]**2))
    fd_fraction.append((4 * np.pi * h * np.sum(r_grid * u))**2 / volume_unit)
fd_fraction = np.array(fd_fraction)
n5 = np.arange(1, 6)
assert np.allclose(fd_fraction, fraction(n5), rtol=1e-4)
assert np.allclose(levels, (np.pi * n5)**2, rtol=1e-4)

# ---------------- sum to one, with bounds on the missing tail --------------
for n_top in (10, 1000, 100000):
    missing = 1 - np.sum(fraction(np.arange(1, n_top + 1.0)))
    assert fraction(1) / (n_top + 1) < missing < fraction(1) / n_top

# ---------------- states with l > 0 are dark for a uniform field -----------
cos_t, w_cos = leg.leggauss(40)
for l in (1, 2, 3):
    assert abs(np.sum(w_cos * leg.legval(cos_t, np.eye(4)[l]))) < 1e-12

# ---------------- contact density of the 1s relative state -----------------
norm_1s = quad(lambda r: 4 * np.pi * r**2 * np.exp(-2 * r), 0, np.inf)[0]
assert abs(1 / norm_1s - 1 / np.pi) < 1e-9

# ---------------- finite wavelength of light -------------------------------
def fraction_light(n, q):
    return fraction(n) * (np.sin(q) / q)**2 / (1 - (q / (n * np.pi))**2)**2


def s_total(q):
    return 3 / (2 * q**2) * (1 - np.sin(2 * q) / (2 * q))


r1, w1 = unit_gauss(60)
for q_test in (0.3, 1.7):
    for n in (1, 2, 3):
        F = np.sin(n * np.pi * r1) / (r1 * np.sqrt(2 * np.pi))
        wave = np.cos(q_test * np.outer(r1, cos_t)) @ w_cos
        amp = np.sum(2 * np.pi * w1 * r1**2 * F * wave)
        assert abs(amp**2 / volume_unit - fraction_light(n, q_test)) < 1e-9
    many = np.arange(1, 200001.0)
    assert abs(np.sum(fraction_light(many, q_test)) - s_total(q_test)) < 1e-5
q = np.sqrt(eps) * E_X * const.e / (const.hbar * const.c) * a * 1e-9

# ---------------- factor 1/E_n in the oscillator strength ------------------
ratio = E1 / (1e3 * E_X)
root = np.sqrt(ratio)
energy_loss = 3 / np.pi**2 * (np.pi * root / np.tanh(np.pi / root) - ratio)
many = np.arange(1, 1000001.0)
assert abs(1 - np.sum(fraction(many) / (1 + many**2 * ratio))
           - energy_loss) < 1e-5


# ---------------- full electron-hole pair, both behind hard walls ----------
def wall_functions(r, radius, degree):
    """Polynomials in r^2 that vanish at the wall, and their r-derivatives."""
    x = (r / radius)**2
    P = leg.legvander(2 * x - 1, degree)
    dP = leg.legvander(2 * x - 1, degree - 1) @ leg.legder(np.eye(degree + 1))
    wall = (1 - x)[:, None]
    return wall * P, (2 * r / radius**2)[:, None] * (2 * wall * dP - P)


def pair_states(radius, degree):
    """Lowest two L=0 energies and optical strengths / (V |phi(0)|^2)."""
    gx, wx = unit_gauss(30)
    gu, wu = unit_gauss(32)
    gs, ws = unit_gauss(26)
    X, U, S = np.meshgrid(gx * radius, gu, gs, indexing='ij')
    W = wx[:, None, None] * wu[None, :, None] * ws[None, None, :] * radius
    Y = X * (1 - U)
    S = X * U + 2 * Y * S
    W = W * X * 2 * Y * 8 * np.pi**2 * X * Y * S
    X, Y, S, W = (v.ravel() for v in (X, Y, S, W))
    re, rh = np.concatenate([X, Y]), np.concatenate([Y, X])
    s, w = np.concatenate([S, S]), np.concatenate([W, W])
    idx = np.array([(i, j, p) for i in range(degree + 1)
                    for j in range(degree + 1 - i) for p in range(3)])
    I, J, K = idx.T
    ge, dge = wall_functions(re, radius, degree)
    gh, dgh = wall_functions(rh, radius, degree)
    decay = np.exp(-s)
    Q = np.stack([decay, s * decay, s**2 * decay], axis=1)
    dQ = np.stack([-decay, (1 - s) * decay, (2 * s - s**2) * decay], axis=1)
    B = ge[:, I] * gh[:, J] * Q[:, K]
    overlap = B.T @ (w[:, None] * B)
    H = -B.T @ ((2 * w / s)[:, None] * B)
    del B
    te, th = mu / m_e, mu / m_h
    cos_e = (re**2 + s**2 - rh**2) / (2 * re * s)
    cos_h = (rh**2 + s**2 - re**2) / (2 * rh * s)
    Bs = ge[:, I] * gh[:, J] * dQ[:, K]
    H += Bs.T @ (w[:, None] * Bs)            # te + th = 1
    Be = dge[:, I] * gh[:, J] * Q[:, K]
    H += te * (Be.T @ (w[:, None] * Be))
    cross = te * (Bs.T @ ((w * cos_e)[:, None] * Be))
    del Be
    Bh = ge[:, I] * dgh[:, J] * Q[:, K]
    H += th * (Bh.T @ (w[:, None] * Bh))
    cross += th * (Bs.T @ ((w * cos_h)[:, None] * Bh))
    H += cross + cross.T
    scale = 1 / np.sqrt(np.diag(overlap))
    sv, su = eigh(overlap * np.outer(scale, scale))
    keep = sv > 1e-10                        # remove near-dependent functions
    T = scale[:, None] * su[:, keep] / np.sqrt(sv[keep])
    Ht = T.T @ H @ T
    energy, C = eigh((Ht + Ht.T) / 2)
    x, wc = unit_gauss(40)
    gc = wall_functions(x * radius, radius, degree)[0]
    contact = (4 * np.pi * radius**3 * wc * x**2) @ (gc[:, I] * gc[:, J])
    contact = contact * (K == 0)
    amps = contact @ (T @ C[:, :2])
    return energy[:2], amps**2 * np.pi / (volume_unit * radius**3)


def effective_radius(energy):
    return np.pi * np.sqrt(mu / M / (energy + 1))


size = a / aB
E_small, f_small = pair_states(size, 6)
E_pair, f_pair = pair_states(size, 8)
E_wide, f_wide = pair_states(2 * size, 8)
# convergence in the degree of the wall polynomials only
assert E_pair[0] <= E_small[0] + 1e-8
assert abs(f_pair[0] / f_small[0] - 1) < 0.03
# rigorous lower bound: the centre of mass also lies inside the sphere
assert E_pair[0] + 1 > mu / M * (np.pi / size)**2
assert E_wide[0] + 1 > mu / M * (np.pi / (2 * size))**2
# approach to the ideal fraction as the sphere grows
assert f_pair[0] < f_wide[0] < fraction(1)
# dead-layer rule: its radius comes from the energy, its test is the strength;
# remaining corrections are of second order in aB/a, with a factor of about ten here
R_pair, R_wide = effective_radius(E_pair[0]), effective_radius(E_wide[0])
rule_pair = fraction(1) * (R_pair / size)**3
rule_wide = fraction(1) * (R_wide / (2 * size))**3
assert abs(f_wide[0] / rule_wide - 1) < 0.10
# 1/n^2 law in the full problem; corrections of order (2 pi aB/a)^2
assert abs(4 * f_wide[1] / f_wide[0] - 1) < 0.25

# ---------------- other neglected effects ----------------------------------
z_d = brentq(lambda z: spherical_jn(2, z), 5.0, 6.5)
gap_d = ((z_d / np.pi)**2 - 1) * E1
# longitudinal projector on a z-polarised s-like state: mean and spread
mean_L = np.sum(w_cos * cos_t**2) / 2
coupling = split_LT * np.sqrt(mean_L - mean_L**2)
mix_bound = (coupling / gap_d)**2
leak = np.sqrt(hbar2_m0 / (2 * m_e * barrier))
n_valid = int(np.sqrt(0.75 * Ry / E1))
kT = const.k / const.e * 1e3

# ---------------- printed numbers -------------------------------------------
print(f"electron, hole mass: {m_e}, {m_h} m0")
print(f"total, reduced mass: {M:.3f}, {mu:.4f} m0")
print(f"relative permittivity: {eps}")
print(f"exciton energy: {E_X} eV; radius a: {a} nm")
print(f"Bohr radius aB: {aB:.4f} nm; a/aB: {size:.3f}")
print(f"exciton binding energy: {Ry:.1f} meV")
print(f"sphere volume: {volume_unit * a**3:.1f} nm^3")
print(f"enhancement V/(pi aB^3): {4 / 3 * size**3:.1f}")
print(f"enhancement, n=1 ideal: {4 / 3 * size**3 * fraction(1):.1f}")
for n in n5:
    print(f"n={n}: confinement {n**2 * E1:.3f} meV, "
          f"fraction {fraction(n):.5f}, grid {fd_fraction[n - 1]:.5f}")
for n_top in (2, 3, 5, 10, 100):
    part = np.sum(fraction(np.arange(1, n_top + 1.0)))
    print(f"sum of first {n_top} fractions: {part:.5f}")
print(f"highest n with ideal level below the 1s-2s gap: {n_valid}")
print(f"sum up to that n: {np.sum(fraction(np.arange(1, n_valid + 1.0))):.4f}")
print("-- full pair calculation without exchange, strengths / (V |phi(0)|^2)")
print(f"a={a:.0f} nm: n=1 {f_pair[0]:.4f}, n=2 {f_pair[1]:.4f}")
print(f"a={a:.0f} nm, smaller basis: n=1 {f_small[0]:.4f}")
print(f"a={2 * a:.0f} nm: n=1 {f_wide[0]:.4f}, n=2 {f_wide[1]:.4f}")
print(f"ratio n=2/n=1: {f_pair[1] / f_pair[0]:.4f} at {a:.0f} nm, "
      f"{f_wide[1] / f_wide[0]:.4f} at {2 * a:.0f} nm")
print(f"n=1 confinement, pair: {(E_pair[0] + 1) * Ry:.3f} meV at {a:.0f} nm, "
      f"{(E_wide[0] + 1) * Ry:.3f} meV at {2 * a:.0f} nm")
print(f"n=1 confinement, ideal, {2 * a:.0f} nm: {E1 / 4:.3f} meV")
print(f"dead layer from energy: {(size - R_pair) * aB:.3f} nm at {a:.0f} nm, "
      f"{(2 * size - R_wide) * aB:.3f} nm at {2 * a:.0f} nm")
print(f"n=1 strength by dead-layer rule: {rule_pair:.4f} at {a:.0f} nm, "
      f"{rule_wide:.4f} at {2 * a:.0f} nm")
print("-- other neglected effects")
print(f"k a: {q:.4f}; n=1 fraction with it: {fraction_light(1, q):.5f}")
print(f"s-like sum at this k a: {s_total(q):.5f}")
print(f"loss of summed strength by 1/E_n: {100 * energy_loss:.2f} %")
print(f"electron leakage depth, {barrier} eV barrier, same mass: {leak:.3f} nm")
print(f"longitudinal-transverse splitting: {split_LT} meV")
print(f"ideal gap from n=1 to lowest l=2 level, no exchange: {gap_d:.3f} meV")
print(f"coupling to l=2, upper bound: {coupling:.3f} meV")
print(f"second-order l=2 admixture in lowest state, upper bound: {mix_bound:.3f}")
print(f"ideal gap n=1 to n=2: {3 * E1:.3f} meV")
print(f"ideal n=2 shift, linearised, for {100 * spread:.0f} % radius change: "
      f"{2 * spread * 4 * E1:.3f} meV")
print(f"thermal energy: {10 * kT:.3f} meV at 10 K, {300 * kT:.2f} meV at 300 K")
print("all assertions hold")
```

It prints:

```
electron, hole mass: 0.4, 2.0 m0
total, reduced mass: 2.400, 0.3333 m0
relative permittivity: 5.0
exciton energy: 3.2 eV; radius a: 8.0 nm
Bohr radius aB: 0.7938 nm; a/aB: 10.079
exciton binding energy: 181.4 meV
sphere volume: 2144.7 nm^3
enhancement V/(pi aB^3): 1365.0
enhancement, n=1 ideal: 829.8
n=1: confinement 2.448 meV, fraction 0.60793, grid 0.60793
n=2: confinement 9.792 meV, fraction 0.15198, grid 0.15198
n=3: confinement 22.033 meV, fraction 0.06755, grid 0.06755
n=4: confinement 39.170 meV, fraction 0.03800, grid 0.03800
n=5: confinement 61.203 meV, fraction 0.02432, grid 0.02432
sum of first 2 fractions: 0.75991
sum of first 3 fractions: 0.82746
sum of first 5 fractions: 0.88977
sum of first 10 fractions: 0.94215
sum of first 100 fractions: 0.99395
highest n with ideal level below the 1s-2s gap: 7
sum up to that n: 0.9191
-- full pair calculation without exchange, strengths / (V |phi(0)|^2)
a=8 nm: n=1 0.4319, n=2 0.1454
a=8 nm, smaller basis: n=1 0.4319
a=16 nm: n=1 0.5037, n=2 0.1358
ratio n=2/n=1: 0.3368 at 8 nm, 0.2696 at 16 nm
n=1 confinement, pair: 3.309 meV at 8 nm, 0.705 meV at 16 nm
n=1 confinement, ideal, 16 nm: 0.612 meV
dead layer from energy: 1.118 nm at 8 nm, 1.096 nm at 16 nm
n=1 strength by dead-layer rule: 0.3869 at 8 nm, 0.4913 at 16 nm
-- other neglected effects
k a: 0.2901; n=1 fraction with it: 0.60127
s-like sum at this k a: 0.98330
loss of summed strength by 1/E_n: 2.62 %
electron leakage depth, 1.0 eV barrier, same mass: 0.309 nm
longitudinal-transverse splitting: 5.0 meV
ideal gap from n=1 to lowest l=2 level, no exchange: 5.791 meV
coupling to l=2, upper bound: 2.357 meV
second-order l=2 admixture in lowest state, upper bound: 0.166
ideal gap n=1 to n=2: 7.344 meV
ideal n=2 shift, linearised, for 10 % radius change: 1.958 meV
thermal energy: 0.862 meV at 10 K, 25.85 meV at 300 K
all assertions hold
```
